# Linear Orbital Magnetization of a Chern Insulator Inside the Gap: verification in Python

```python
"""Orbital magnetization of a two-dimensional Chern insulator.

Result under test: for chemical potential mu inside a bulk gap,
    dM/dmu = (e/h) C,   C = (1/2 pi) * integral of occupied Berry curvature.
Electrons have charge -e; M is the moment per area along +z.
Inside the program energies are in meV and M is in units of (e/h) meV.
Positions are fractions s1, s2 of the lattice vectors a1, a2 (60 degrees apart),
and theta_i = k.a_i. Model: honeycomb lattice with hoppings t1 (first neighbour),
t2 exp(+-i phase) (second), t3 (third) and sublattice energy +-mass.
phi = e B A_cell / h is the number of flux quanta per cell.
Independent roads: grand potential in a real magnetic field, and r x v in flakes.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, eigvalsh
from scipy.special import expit

T1, T2, PHASE, MASS = 4.0, 1.0, np.pi / 3, 1.0
PERIOD_NM = 5.0
EPS_R = 10.0
TAU = np.array([[0.0, 0.0], [1 / 3, 1 / 3]])
KB = const.k / const.e * 1e3          # meV per kelvin
COLD = 1e-3                           # kT in meV, stands for zero temperature


def make_hops(mass, t3=0.0):
    """Entries (i, j, R, amplitude) of <i, cell n| H |j, cell n+R>."""
    half = [(0, 0, (0, 0), mass / 2), (1, 1, (0, 0), -mass / 2)]
    half += [(1, 0, R, T1) for R in ((0, 0), (1, 0), (0, 1))]
    half += [(1, 0, R, t3) for R in ((1, 1), (-1, 1), (1, -1))]
    for R in ((1, 0), (-1, 1), (0, -1)):
        half.append((0, 0, R, T2 * np.exp(1j * PHASE)))
        half.append((1, 1, R, T2 * np.exp(-1j * PHASE)))
    return half + [(j, i, (-R[0], -R[1]), np.conj(a)) for i, j, R, a in half]


def bloch(hops, th1, th2, use_positions=True):
    """Bloch Hamiltonian and its derivatives by theta1 and theta2."""
    H, D1, D2 = (np.zeros(th1.shape + (2, 2), complex) for _ in range(3))
    for i, j, R, amp in hops:
        d = np.array(R, float)
        if use_positions:
            d = d + TAU[j] - TAU[i]
        term = amp * np.exp(1j * (th1 * d[0] + th2 * d[1]))
        H[..., i, j] += term
        D1[..., i, j] += 1j * d[0] * term
        D2[..., i, j] += 1j * d[1] * term
    return H, D1, D2


def band_data(hops, n=240):
    """Energies of both bands and Berry curvature of the lower one."""
    th = 2 * np.pi * np.arange(n) / n
    H, D1, D2 = bloch(hops, *np.meshgrid(th, th, indexing="ij"))
    E, V = np.linalg.eigh(H)
    Vh = np.conj(np.swapaxes(V, -1, -2))
    v1, v2 = Vh @ D1 @ V, Vh @ D2 @ V
    curv = -2 * np.imag(v1[..., 0, 1] * v2[..., 1, 0])
    curv = curv / (E[..., 1] - E[..., 0]) ** 2
    return E[..., 0], E[..., 1], curv


def berry_response(bands, mu, kT):
    """M, dM/dmu, and the curvature part of dM/dmu, from the Berry formula.
    The rest of dM/dmu comes from occupations that move with mu."""
    low, up, curv = bands
    M = curvature_part = moment_part = 0.0
    for E, other, om in ((low, up, curv), (up, low, -curv)):
        f = expit((mu - E) / kT)
        moment = -0.5 * (other - E) * om
        log_term = kT * np.logaddexp(0, (mu - E) / kT)
        M += 2 * np.pi * np.mean(f * moment + log_term * om)
        curvature_part += 2 * np.pi * np.mean(f * om)
        moment_part += 2 * np.pi * np.mean(f * (1 - f) / kT * moment)
    return M, curvature_part + moment_part, curvature_part


def plaquette_chern(hops, n=30):
    """Chern number of the lower band from link phases."""
    th = 2 * np.pi * np.arange(n) / n
    H = bloch(hops, *np.meshgrid(th, th, indexing="ij"), False)[0]
    u00 = np.linalg.eigh(H)[1][..., 0]
    u10 = np.roll(u00, -1, axis=0)
    u01 = np.roll(u00, -1, axis=1)
    u11 = np.roll(u10, -1, axis=1)

    def link(a, b):
        return np.sum(np.conj(a) * b, axis=-1)
    loop = link(u00, u10) * link(u10, u11) * link(u11, u01) * link(u01, u00)
    return -np.sum(np.angle(loop)) / (2 * np.pi)


def field_levels(hops, q, sign):
    """Levels in a field of sign/q flux quanta per cell, no edges.
    3q cells make the hopping phases periodic for positions in thirds."""
    cells = 3 * q
    n = np.arange(cells)
    levels = []
    for th2 in (0.0, np.pi / q):
        H = np.zeros((2 * cells, 2 * cells), complex)
        for i, j, R, amp in hops:
            mid = n + 0.5 * (TAU[i, 0] + R[0] + TAU[j, 0])
            d2 = R[1] + TAU[j, 1] - TAU[i, 1]
            ph = np.exp(1j * (2 * np.pi * sign / q * mid + th2) * d2)
            H[2 * n + i, 2 * ((n + R[0]) % cells) + j] += amp * ph
        assert np.allclose(H, H.conj().T, atol=1e-9)
        levels.append(eigvalsh(H))
    return np.concatenate(levels), 2 * cells


def grand_potential(level_set, mu, kT):
    E, cells = level_set
    return -kT * np.sum(np.logaddexp(0, (mu - E) / kT)) / cells


def field_response(levels, mu, kT):
    """M = -dG/dB and dn/dB by central differences, extrapolated to B = 0."""
    M, dn = [], []
    for q in (48, 96):
        plus, minus = levels[q, 1], levels[q, -1]
        dG = grand_potential(plus, mu, kT) - grand_potential(minus, mu, kT)
        M.append(-dG * q / 2)
        dens = [np.sum(expit((mu - E) / kT)) / c for E, c in (plus, minus)]
        dn.append((dens[0] - dens[1]) * q / 2)
    return (4 * M[1] - M[0]) / 3, (4 * dn[1] - dn[0]) / 3


def flake(hops, L, disorder=0.0):
    """Open L x L flake: Hamiltonian, positions, levels and states."""
    n1, n2 = (x.ravel() for x in np.meshgrid(np.arange(L), np.arange(L),
                                             indexing="ij"))
    H = np.zeros((2 * L * L, 2 * L * L), complex)
    for i, j, R, amp in hops:
        m1, m2 = n1 + R[0], n2 + R[1]
        ok = (m1 >= 0) & (m1 < L) & (m2 >= 0) & (m2 < L)
        H[2 * (n1 * L + n2)[ok] + i, 2 * (m1 * L + m2)[ok] + j] += amp
    rng = np.random.default_rng(7)
    H += np.diag(disorder * rng.uniform(-1, 1, len(H)))
    s = np.empty((2 * L * L, 2))
    for i in (0, 1):
        s[i::2, 0], s[i::2, 1] = n1 + TAU[i, 0], n2 + TAU[i, 1]
    E, V = eigh(H)
    return H, s, E, V


def flake_magnetization(data, L, mus, kT):
    """Moment -(e/2) <r x v> per area, v = i[H, r]/hbar."""
    H, s, E, V = data
    c = s - s.mean(axis=0)
    cross = np.outer(c[:, 0], c[:, 1]) - np.outer(c[:, 1], c[:, 0])
    per_state = np.real(np.sum(np.conj(V) * ((1j * H * cross) @ V), axis=0))
    return [-np.pi * np.sum(expit((mu - E) / kT) * per_state) / L**2
            for mu in mus]


def added_rim_current(data, L, mu_a, mu_b, kT):
    """Counterclockwise current added through a cut from centre to rim,
    and share of the added electrons within four cells of the rim."""
    H, s, E, V = data
    df = expit((mu_b - E) / kT) - expit((mu_a - E) / kT)
    drho = (V * df) @ V.conj().T
    right = s[:, 0] > L / 2 - 0.2
    upper = (s[:, None, 1] + s[None, :, 1]) / 2 > L / 2
    crossing = right[:, None] & ~right[None, :] & upper
    current = 4 * np.pi * np.sum(np.imag(H * drho.T)[crossing])
    dens = np.real(np.diag(drho))
    cell = np.floor(s + 1e-9)
    rim = np.any((cell < 4) | (cell >= L - 4), axis=1)
    return current, dens[rim].sum() / dens.sum()


# Berry formula against the grand potential in a real field, three phases
results = []
for mass, t3, size_c in ((MASS, 0.0, 1), (MASS, 0.6 * T1, 2), (8.0, 0.0, 0)):
    hops = make_hops(mass, t3)
    bands = band_data(hops)
    top, bottom = bands[0].max(), bands[1].min()
    gap, mid = bottom - top, 0.5 * (top + bottom)
    assert gap > 2.0
    chern_raw = plaquette_chern(hops)
    chern = int(round(chern_raw))
    assert abs(chern_raw - chern) < 1e-8 and abs(chern) == size_c
    levels = {(q, s): field_levels(hops, q, s) for q in (48, 96) for s in (1, -1)}
    mus = mid + gap / 4 * np.array([-1, 0, 1])
    M_berry = np.array([berry_response(bands, m, COLD)[0] for m in mus])
    field = np.array([field_response(levels, m, COLD) for m in mus])
    assert np.allclose(M_berry, field[:, 0], atol=5e-3)
    assert np.allclose(field[:, 1], chern, atol=1e-6)
    slope_field = (field[2, 0] - field[0, 0]) / (mus[2] - mus[0])
    assert abs(slope_field - chern) < 1e-5
    assert abs(field[0, 0] - 2 * field[1, 0] + field[2, 0]) < 1e-5
    results.append(dict(hops=hops, bands=bands, top=top, bottom=bottom, gap=gap,
                        mid=mid, C=chern, levels=levels, mus=mus, M=M_berry,
                        Mf=field[:, 0], slope=slope_field))
main = results[0]
bands, mus, C = main["bands"], main["mus"], main["C"]

# Finite-temperature formula, in the gap and in the lower band
warm = []
for mu in (main["mid"], main["top"] - 1.0):
    from_berry = berry_response(bands, mu, 20 * KB)
    from_field = field_response(main["levels"], mu, 20 * KB)
    assert np.allclose(from_berry[:2], from_field, atol=0.02)
    warm.append((from_berry, from_field))
# At this point in the band the curvature part alone misses the true slope
assert abs(warm[1][0][2] - warm[1][1][1]) > 0.02
slope_T = {T: berry_response(bands, main["mid"], KB * T)[1] for T in (1, 10, 20)}
assert abs(slope_T[1] - C) < 1e-6
slope_band = berry_response(bands, main["top"] - 1.0, KB)[1]
assert abs(slope_band - C) > 0.05

# Open flakes: r x v, extrapolated with M + b/L + c/L^2.
# The smearing washes out the discrete rim levels of a small flake.
KT_FLAKE = 0.3
sizes = np.array([12, 18, 24])
flake_M = []
for L in sizes:
    clean = flake(main["hops"], L)
    flake_M.append(flake_magnetization(clean, L, mus, KT_FLAKE))
flake_M = np.array(flake_M)
powers = np.array([[1, 1 / L, 1 / L**2] for L in sizes])
flake_inf = np.linalg.solve(powers, flake_M)[0]
flake_slope = (flake_inf[2] - flake_inf[0]) / (mus[2] - mus[0])
M_smeared = [berry_response(bands, m, KT_FLAKE)[0] for m in mus]
assert np.allclose(flake_inf, M_smeared, atol=0.05)
assert abs(flake_slope - C) < 0.02

# Rim current added between two chemical potentials, without and with disorder
DISORDER = 1.0
mu_a, mu_b = main["mid"] - 1.0, main["mid"] + 1.0
rim_clean = added_rim_current(clean, 24, mu_a, mu_b, KT_FLAKE)
dirty = flake(main["hops"], 24, DISORDER)
rim_dirty = added_rim_current(dirty, 24, mu_a, mu_b, KT_FLAKE)
for current, share in (rim_clean, rim_dirty):
    assert abs(current / (mu_b - mu_a) - C) < 0.03
    assert share > 0.9

# Units and sizes of neglected effects
nA = const.e * (1e-3 * const.e) / const.h * 1e9     # (e/h) meV in nA
area = np.sqrt(3) / 2 * (PERIOD_NM * 1e-9) ** 2
mu_B = const.physical_constants["Bohr magneton"][0]
change = C * main["gap"] * nA
moment_change = change * 1e-9 * area / mu_B
phi_1T = const.e * area / const.h
G0 = np.mean(bands[0]) - main["mid"]
G_pm = [grand_potential(main["levels"][96, s], main["mid"], COLD) for s in (1, -1)]
curvature_G = (sum(G_pm) - 2 * G0) * 96**2
shift_1T = -curvature_G * phi_1T * nA
coulomb = const.e / (4 * np.pi * const.epsilon_0 * EPS_R * PERIOD_NM * 1e-9) * 1e3

print(f"Inputs: t1 = {T1} meV, t2 = {T2} meV, phase = {PHASE/np.pi:.4f} pi")
print(f"Inputs: sublattice energy +-{MASS} meV, period = {PERIOD_NM} nm")
print(f"Cell area = {area*1e18:.3f} nm^2")
print(f"Lower band top = {main['top']:.4f} meV")
print(f"Upper band bottom = {main['bottom']:.4f} meV")
print(f"Gap = {main['gap']:.4f} meV, midgap = {main['mid']:.4f} meV")
print(f"Chern number C (plaquettes) = {C}")
print(f"e/h = {const.e/const.h:.6e} A/J = {nA:.4f} nA/meV")
print(f"Slope dM/dmu = C e/h = {C*nA:.4f} nA/meV")
print("M in nA: mu (meV), Berry formula, real field, flakes extrapolated")
for m, b, f, x in zip(mus, main["M"], main["Mf"], flake_inf):
    print(f"  {m:8.4f}  {b*nA:10.3f}  {f*nA:10.3f}  {x*nA:10.3f}")
print("Slope in units e/h, from M in a real field, three models:")
for r, name in zip(results, ("example", "t3 = 2.4 meV", "sublattice 8 meV")):
    print(f"  {name}: C = {r['C']}, gap = {r['gap']:.3f} meV, slope = {r['slope']:.6f}")
print(f"Slope from extrapolated flakes = {flake_slope:.5f} e/h")
for L, row in zip(sizes, flake_M):
    print(f"  flake {L}x{L} cells: M at midgap = {row[1]*nA:.3f} nA")
print(f"Flake smearing kT = {KT_FLAKE} meV")
print(f"Rim test: mu raised by {mu_b-mu_a:.2f} meV about midgap, 24x24 cells")
for name, (cur, share) in (("clean", rim_clean), ("disordered", rim_dirty)):
    print(f"  {name}: added current = {cur*nA:.3f} nA, rim share = {share:.4f}")
print(f"  expected C e dmu/h = {C*(mu_b-mu_a)*nA:.3f} nA")
print(f"  disorder: site energies uniform in +-{DISORDER} meV")
print(f"Change of M across whole gap = {change:.2f} nA")
print(f"  the same per cell = {moment_change:.4f} Bohr magnetons")
for T, sl in slope_T.items():
    print(f"Midgap slope at {T} K = {sl:.6f} e/h, deviation {abs(sl-C):.1e}")
print(f"Slope 1 meV below lower band top, 1 K = {slope_band:.4f} e/h")
print("20 K, slope in e/h: Berry formula, real field, curvature part alone")
for name, (b, f) in zip(("midgap", "1 meV inside band"), warm):
    print(f"  {name}: {b[1]:.5f}, {f[1]:.5f}, {b[2]:.5f}")
print(f"Flux quanta per cell at 1 T = {phi_1T:.6f}")
print(f"Change of midgap M caused by 1 T = {shift_1T:.3f} nA")
print(f"One Bohr magneton of spin per cell = {mu_B/area*1e9:.2f} nA")
print(f"Coulomb energy at one period, eps_r = {EPS_R:.0f}: {coulomb:.2f} meV")
print("ALL CHECKS PASSED")
```

Printed output:

```
Inputs: t1 = 4.0 meV, t2 = 1.0 meV, phase = 0.3333 pi
Inputs: sublattice energy +-1.0 meV, period = 5.0 nm
Cell area = 21.651 nm^2
Lower band top = -4.8622 meV
Upper band bottom = 2.0000 meV
Gap = 6.8622 meV, midgap = -1.4311 meV
Chern number C (plaquettes) = -1
e/h = 2.417989e+14 A/J = 38.7405 nA/meV
Slope dM/dmu = C e/h = -38.7405 nA/meV
M in nA: mu (meV), Berry formula, real field, flakes extrapolated
   -3.1466      84.322      84.322      84.189
   -1.4311      17.862      17.862      17.863
    0.2845     -48.599     -48.599     -48.554
Slope in units e/h, from M in a real field, three models:
  example: C = -1, gap = 6.862 meV, slope = -1.000000
  t3 = 2.4 meV: C = 2, gap = 5.588 meV, slope = 2.000000
  sublattice 8 meV: C = 0, gap = 7.000 meV, slope = -0.000000
Slope from extrapolated flakes = -0.99866 e/h
  flake 12x12 cells: M at midgap = 17.337 nA
  flake 18x18 cells: M at midgap = 17.536 nA
  flake 24x24 cells: M at midgap = 17.626 nA
Flake smearing kT = 0.3 meV
Rim test: mu raised by 2.00 meV about midgap, 24x24 cells
  clean: added current = -77.467 nA, rim share = 0.9989
  disordered: added current = -77.465 nA, rim share = 0.9985
  expected C e dmu/h = -77.481 nA
  disorder: site energies uniform in +-1.0 meV
Change of M across whole gap = -265.84 nA
  the same per cell = -0.6206 Bohr magnetons
Midgap slope at 1 K = -1.000000 e/h, deviation 0.0e+00
Midgap slope at 10 K = -0.923161 e/h, deviation 7.7e-02
Midgap slope at 20 K = -0.548656 e/h, deviation 4.5e-01
Slope 1 meV below lower band top, 1 K = 1.0239 e/h
20 K, slope in e/h: Berry formula, real field, curvature part alone
  midgap: -0.54866, -0.54866, -0.86512
  1 meV inside band: 0.18761, 0.18761, -0.48406
Flux quanta per cell at 1 T = 0.005235
Change of midgap M caused by 1 T = -2.374 nA
One Bohr magneton of spin per cell = 428.35 nA
Coulomb energy at one period, eps_r = 10: 28.80 meV
ALL CHECKS PASSED
```
